# Decomposition time of a bath seeded with catalytic particles

An electroless bath contains $N$ small catalytic particles per unit volume. Metal deposits on them, their surface grows, and the larger surface consumes metal faster. The task is to find the time at which the dissolved metal runs out.

## Premises and conventions

1. The bath is closed and has a fixed volume, which includes the particles. Both $N$ and the concentration $c$ of dissolved metal (moles) are counted per unit of this volume.
2. The particles are equal spheres. No new ones form, and none touch or merge.
3. All metal that leaves the solution deposits on the particles as a compact layer. The deposit occupies a volume $V_m$ per mole of metal. For nickel-boron, $V_m$ is the volume of the whole deposit, boron included, per mole of nickel.
4. The surface reaction limits the rate. It deposits $j$ moles of metal per unit area and time, with the same constant $j$ on every particle as long as $c>0$. The reaction is thus of zero order in the metal. Reductant suffices for all the metal, and changes in the bath other than the exhaustion of metal leave $j$ unchanged.
5. At $t=0$ the concentration is $c_0$ and each particle has radius $r_0$. The main result is the limit $r_0\to0$.

"Unstabilised" means here that no additive blocks the particle surfaces.

## Step 1: from reaction rate to growth speed

**Pause and predict.** A large particle collects more metal per second than a small one. Does its radius also grow faster?

Let $r(t)$ be the radius. The deposit on one particle has volume $\tfrac{4\pi}{3}(r^3-r_0^3)$, so it contains

$$n=\frac{4\pi}{3V_m}\left(r^3-r_0^3\right)$$

moles of metal. Differentiation gives the rate of uptake, which must equal $j$ times the surface area:

$$\frac{4\pi r^2}{V_m}\frac{dr}{dt}=4\pi r^2 j .$$

The area cancels, leaving

$$\frac{dr}{dt}=jV_m\equiv v,\qquad r(t)=r_0+vt .$$

The answer is no: every radius grows at the same constant speed $v$. The larger particle collects more metal because the same thickness covers a larger area.

## Step 2: the metal balance

The metal lost from solution equals the metal deposited on $N$ particles per unit volume:

$$c_0-c(t)=Nn=\frac{4\pi N}{3V_m}\left[(r_0+vt)^3-r_0^3\right].$$

The subtraction of $r_0^3$ matters: the seed itself was not drawn from the dissolved metal.

**Pause and predict.** Let the seed radius shrink to zero. Which power of time governs the loss of metal?

With $r_0\to0$ the bracket becomes $v^3t^3$, and

$$\boxed{c(t)=c_0-\frac{4\pi N v^3t^3}{3V_m}}$$

until $c$ reaches zero. The loss follows the cube of time because each of the three dimensions of a particle grows in proportion to $t$.

## Step 3: the decomposition time

Call the time of complete decomposition $t_d$. Setting $c(t_d)=0$ gives

$$\frac{4\pi N}{3V_m}(vt_d)^3=c_0 .$$

The product $vt_d$ is the final radius, here called $R$. Solving for it and dividing by $v$,

$$R=\left(\frac{3c_0V_m}{4\pi N}\right)^{1/3},\qquad
\boxed{t_d=\frac{R}{v}=\frac1v\left(\frac{3c_0V_m}{4\pi N}\right)^{1/3}} .$$

The real cube root is unique, so there is one such time. For $t>t_d$ the concentration stays at zero and growth has stopped.

**Pause and predict.** By what factor must $N$ rise to halve the decomposition time, with $c_0$, $V_m$ and $v$ fixed?

Since $t_d\propto N^{-1/3}$, the factor is $2^3=8$. More particles share the same metal, so each stops at a smaller volume, but its radius falls as the cube root of that volume. Doubling $v$, in contrast, halves the time directly.

## Step 4: how the loss is spread over time

Dividing the concentration law by $c_0$ and using the definition of $t_d$ gives

$$\frac{c(t)}{c_0}=1-\left(\frac{t}{t_d}\right)^3,\qquad 0\le t\le t_d .$$

**Pause and predict.** Half of the decomposition time has passed. How much of the metal has been lost?

The lost fraction is $(1/2)^3=1/8$, so $7/8$ of the metal is still dissolved. Half of the metal is gone only when $(t/t_d)^3=1/2$, that is, at $t=2^{-1/3}t_d=0.794\,t_d$.

The rate of loss is

$$-\frac{dc}{dt}=\frac{3c_0t^2}{t_d^3}.$$

It rises throughout the decomposition and tends to $3c_0/t_d$ as $t\to t_d$. This is three times the mean rate $c_0/t_d$.

## Step 5: what a negligible seed radius means

Return to the balance with $r_0>0$ and call its decomposition time $t_*$. Setting $c(t_*)=0$ gives $(r_0+vt_*)^3=r_0^3+R^3$, hence

$$t_*=\frac{\left(r_0^3+R^3\right)^{1/3}-r_0}{v}.$$

**Pause and predict.** Does a finite seed lengthen or shorten the decomposition?

For positive $r_0$ and $R$,

$$R<\left(r_0^3+R^3\right)^{1/3}<r_0+R .$$

The left inequality follows from $r_0^3>0$; the right one follows because $(r_0+R)^3$ contains additional positive terms. Subtracting $r_0$ and dividing by $v$,

$$t_d-\frac{r_0}{v}<t_*<t_d .$$

A finite seed shortens the time, since it offers surface from the start. The relative shortening is less than $r_0/R$, so "negligible radius" means $r_0\ll R$.

## Step 6: why the zero-order premise matters

Suppose instead that the surface reaction is of first order in the metal, so that $dr/dt=v\,c/c_0$, where $v$ is now the initial speed. Keep the other premises and take $r_0\to0$.

**Pause and predict.** Will the last metal still disappear at a finite time?

The metal balance does not depend on the rate law, so $c/c_0=1-(r/R)^3$. With $x=r/R$ and $t_d=R/v$,

$$\frac{dx}{dt}=\frac{1-x^3}{t_d},\qquad
\frac{t}{t_d}=\int_0^x\frac{dy}{1-y^3}.$$

For $0\le y<1$ we have $1-y^3=(1-y)(1+y+y^2)\le3(1-y)$. Therefore

$$\frac{t}{t_d}\ge\frac13\int_0^x\frac{dy}{1-y}=-\frac13\ln(1-x).$$

The right side grows without bound as $x\to1$. Under first-order kinetics complete decomposition takes infinitely long. The finite time $t_d$ therefore requires more than reaction control: here it rests on a growth speed that stays constant down to $c=0$.

## Numerical illustration: an unstabilised nickel-boron bath

Consider a model bath with $c_0=80$ mol m$^{-3}$ of dissolved nickel and $N=10^{9}$ cm$^{-3}$ catalytic particles. The assumed parameters are a deposit volume $V_m=7$ cm$^3$ per mole of nickel, a growth speed $v=1.5$ nm s$^{-1}$ and a seed radius $r_0=5$ nm.

**Pause and predict.** Which should you calculate first, the time or the final radius?

The radius comes first, because it follows from the metal balance without the growth speed:

$$R=\left(\frac{3c_0V_m}{4\pi N}\right)^{1/3}=511\ \text{nm}.$$

Dividing by $v$ gives

$$t_d=\frac{R}{v}=341\ \text{s}.$$

At half this time the concentration is still $70$ mol m$^{-3}$.

Two checks use the same inputs. First, the finite seed radius gives $t_*=338$ s. The relative shortening is below the bound $r_0/R=0.0098$. Second, if the seeds sit on a simple cubic grid, neighbouring centres are $N^{-1/3}=10000$ nm apart. This exceeds the final particle diameter, so such an arrangement satisfies the premise that particles do not touch.

For this model bath, the negligible-seed formula thus gives complete decomposition after $341$ s.